# One-electron exactness does not remove many-electron self-interaction from Hartree-Fock

**Q.** Self-interaction error means that an electron repels itself. Hartree-Fock subtracts that repulsion orbital by orbital and is exact for every one-electron density. I conclude that it has no self-interaction error, and that a hole it localizes on one of two equal atoms must really be localized. Where could this fail?

**A.** Let us first see what the cancellation proves. Take fixed nuclei, no relativity, and separate orbitals for the two spins. Write $C=e^2/(4\pi\varepsilon_0)$, and let $h$ contain the kinetic energy and the nuclear attraction. With spin density matrices $\gamma_\sigma$ and total electron density $\rho$, the electronic energy is

$$E=\sum_\sigma\mathrm{tr}(h\gamma_\sigma)+\frac C2\iint\frac{\rho(\mathbf r)\rho(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d\mathbf r\,d\mathbf r'-\frac C2\sum_\sigma\iint\frac{|\gamma_\sigma(\mathbf r,\mathbf r')|^2}{|\mathbf r-\mathbf r'|}\,d\mathbf r\,d\mathbf r'.$$

I use the same expression for fractional occupations between 0 and 1. Define $h_\phi=\langle\phi|h|\phi\rangle$ and

$$J_{\phi\chi}=C\iint\frac{|\phi(\mathbf r)|^2|\chi(\mathbf r')|^2}{|\mathbf r-\mathbf r'|}\,d\mathbf r\,d\mathbf r'.$$

For a single orbital with occupation $\delta$, $\gamma=\delta|\phi\rangle\langle\phi|$. The Coulomb term is $+\tfrac12\delta^2J_{\phi\phi}$ and the exchange term is $-\tfrac12\delta^2J_{\phi\phi}$. They cancel, leaving $E=\delta h_\phi$. Minimization over $\phi$ gives

$$E(\delta)=\delta E(1),\qquad 0\le\delta\le1.$$

So your premise is right, even for a fraction of one electron. It says nothing about the interval between one and two electrons.

**Q.** Why should I care about 1.5 electrons? Atoms have integer numbers.

**A.** An atom that shares a hole with a distant twin has a fractional average number. Consider three electrons and two lithium nuclei, $\mathrm{Li_2^{3+}}$, held at separation $R$. It separates into two positive ions that repel each other; I use it as a test of electronic structure at clamped nuclei, not as a model of a stable molecule. Far apart, it consists of $\mathrm{Li^+}$ with two electrons and $\mathrm{Li^{2+}}$ with one. Relative to two $\mathrm{Li^+}$ ions there is one hole.

Let $|L\rangle$ and $|R\rangle$ be the exact states with the hole on the left and on the right. They have equal energy by reflection, and their coupling vanishes as $R\to\infty$. Hence $(|L\rangle\pm|R\rangle)/\sqrt2$ have that energy too. In these states each site holds one electron with probability $\tfrac12$ and two with probability $\tfrac12$. Cross terms do not contribute to the energy of one site, because its Hamiltonian cannot change its electron number. Each site therefore has an average of $\tfrac32$ electrons and an average energy $\tfrac12[E(1)+E(2)]$, so

$$2E(\tfrac32)=E(1)+E(2).$$

With unequal probabilities the same argument gives

$$E(1+\delta)=(1-\delta)E(1)+\delta E(2).$$

This mixture is the lowest one if each further electron is bound less strongly than the one before. I assume this here; the third electron of lithium has to enter the next shell.

**Q.** And Hartree-Fock breaks this rule, although each orbital's self-repulsion is gone?

**A.** We can prove that it does. Let the spin occupations be $a$ and $b$, with $a+b=1+\delta$ and neither above 1. First consider electrons of one spin. If $\gamma_\sigma$ has orbitals $\phi_i$ with occupations $n_i$, its Coulomb and exchange energy is $\tfrac12\sum_{ij}n_in_j(J_{ij}-K_{ij})$, where $K_{ij}$ is the exchange integral. Expanding the square shows that

$$J_{ij}-K_{ij}=\frac C2\iint\frac{|\phi_i(\mathbf r)\phi_j(\mathbf r')-\phi_j(\mathbf r)\phi_i(\mathbf r')|^2}{|\mathbf r-\mathbf r'|}\,d\mathbf r\,d\mathbf r'\ge0.$$

Dropping this energy gives a lower bound that contains $h$ and the repulsion between opposite spins. For fixed $\gamma_\uparrow$ the bound is linear in $\gamma_\downarrow$, so it is lowest when all of $b$ is in one orbital. The same holds for $\gamma_\uparrow$. With one orbital per spin the dropped energy is zero, and the bound is the Hartree-Fock energy itself:

$$E=a h_\phi+b h_\chi+ab\,J_{\phi\chi}.$$

Now keep the orbitals fixed and put $b=1+\delta-a$. The second derivative with respect to $a$ is $-2J_{\phi\chi}<0$. A concave function on an interval has its minimum at an end, so one spin is fully occupied. Calling it spin up,

$$E(1+\delta)=\min_{\phi,\chi}\left[h_\phi+\delta\,(h_\chi+J_{\phi\chi})\right].$$

**Q.** The bracket is linear in $\delta$. That looks like the exact rule.

**A.** It is linear for fixed orbitals. The best orbitals change with $\delta$, however. Call the bracket $L_{\phi\chi}(\delta)$. Since it is a straight line,

$$L_{\phi\chi}(\delta)=(1-\delta)L_{\phi\chi}(0)+\delta L_{\phi\chi}(1).$$

At the left end $L_{\phi\chi}(0)\ge E(1)$, and at the right end $L_{\phi\chi}(1)\ge E(2)$, because $E$ is the minimum. Inserting the orbitals that are optimal at $\delta$ gives

$$E(1+\delta)\ge(1-\delta)E(1)+\delta E(2).$$

The same argument between any two values of $\delta$ shows that the curve is concave.

Equality inside the interval would require the same pair to be optimal at both ends. At $\delta=0$, $\phi$ is an eigenfunction of $h$. At $\delta=1$, it is an eigenfunction of $h$ plus the repulsion potential of $\chi$. Both could hold only if that potential were constant wherever $\phi\ne0$, but it falls off with distance. The inequality is therefore strict.

**Q.** So the fault is orbital relaxation, not a piece of self-repulsion that was missed?

**A.** Yes. The energy of the fractional orbital confirms it. In its Fock operator, its own Coulomb and exchange terms give $\delta J_{\chi\chi}-\delta J_{\chi\chi}=0$, so

$$\epsilon_\chi=h_\chi+J_{\phi\chi}.$$

This is also $dE/d\delta$: at the minimum, a small change of the orbitals does not change the energy to first order. The slope varies because $\phi$ and $\chi$ vary.

The name "many-electron self-interaction" is thus easy to misread. It denotes the deviation from the straight line at fractional electron number, which can remain when every orbital's self-repulsion has cancelled.

**Q.** How large is the deviation? Can it be estimated by hand?

**A.** Take both orbitals as $1s$ exponentials, with exponents $\alpha$ and $\beta$ in units of $1/a_0$, where $a_0$ is the Bohr radius. Energies are in units of $E_h=C/a_0$. For $\phi\propto e^{-\alpha r}$ the kinetic energy is $\alpha^2/2$ and the mean of $1/r$ is $\alpha$, so $h_\phi=\alpha^2/2-Z\alpha$, and likewise for $\chi$.

For equal exponents $\zeta$, the radial density is $4\zeta^3r^2e^{-2\zeta r}$. The charge fraction inside $r$ is $1-e^{-2\zeta r}(1+2\zeta r+2\zeta^2r^2)$. The repulsion of two spherical shells is the inverse of the larger radius. Either electron may be the outer one, which gives a factor 2:

$$J=8\zeta^3\int_0^\infty r e^{-2\zeta r}\left[1-e^{-2\zeta r}(1+2\zeta r+2\zeta^2r^2)\right]dr.$$

With $\int_0^\infty r^ne^{-pr}dr=n!/p^{n+1}$,

$$J=8\zeta\left(\frac14-\frac1{16}-\frac1{16}-\frac3{64}\right)=\frac58\zeta.$$

Set $\alpha=Z-x$ and $\beta=Z-y$. Scaling all lengths shows that $J(\alpha,\beta)$ is proportional to a common factor in the exponents. It is also symmetric, so its two first derivatives at $\alpha=\beta$ are equal and add up to $5/8$. Each is $5/16$. Second derivatives are of order $1/Z$ and are dropped:

$$E\simeq-\frac{(1+\delta)Z^2}{2}+\frac{x^2}{2}+\frac{\delta y^2}{2}+\delta\left[\frac{5Z}{8}-\frac{5}{16}(x+y)\right].$$

The minimum is at $x=5\delta/16$ and $y=5/16$. Substitution gives

$$E\simeq-\frac{(1+\delta)Z^2}{2}+\frac{5Z\delta}{8}-\frac{25}{512}(\delta^2+\delta).$$

Terms linear in $\delta$, and the constant, do not contribute to the deviation from the chord. Only $-\tfrac{25}{512}\delta^2$ does, and the chord of that term is $-\tfrac{25}{512}\delta$. The deviation is

$$D(\delta)\simeq\frac{25}{512}\,\delta(1-\delta)\,E_h.$$

It vanishes at both integers and, at this leading order for large $Z$, does not depend on $Z$. At $\delta=\tfrac12$ it is $25/2048\,E_h=0.332$ eV. The coefficient belongs to the two-exponent model: fully relaxed Hartree-Fock orbitals also approach a $Z$-independent value, but a larger one, 0.370 eV at $Z=10$ and 0.377 eV at $Z=100$. For $Z=3$ the dropped terms are not negligible: minimizing the two-exponent energy numerically, without the expansion, gives 0.304 eV. The closeness of 0.332 eV to the Hartree-Fock value below is therefore partly a cancellation of two errors, the dropped $1/Z$ terms and the restriction to single exponentials.

**Q.** What does Hartree-Fock itself give for lithium?

**A.** I solved the self-consistent equations with fractional occupations. The basis had 11 Gaussian functions per nucleus: eight of $s$ type and one $p$ set.

| $N$ | $E$ (eV) | above the chord (eV) |
|---|---:|---:|
| 1.00 | −122.4365 | 0 |
| 1.25 | −140.8007 | 0.2493 |
| 1.50 | −159.3168 | 0.3466 |
| 1.75 | −178.0049 | 0.2719 |
| 2.00 | −196.8902 | 0 |

The chord at $N=1.5$ is $-(122.4365+196.8902)/2=-159.6634$ eV, and the Hartree-Fock value lies 0.3466 eV higher. Between zero and one electron the deviation was zero to the four decimals calculated.

Relaxation accounts for this number. Freeze the orbitals of $N=1.5$ and use them at the integers. The energy is then too high by 0.3165 eV at $N=1$ and by 0.3766 eV at $N=2$. Since the frozen energy is a straight line, the deviation in the middle is the average, $(0.3165+0.3766)/2=0.3466$ eV.

**Q.** Hartree-Fock also lacks correlation. Perhaps you are seeing that.

**A.** The two errors can be separated. Full configuration interaction, which is exact within the chosen basis, gives −197.8312 eV for two electrons. Hartree-Fock is 0.9410 eV higher. This is an error at an integer, and it is absent at $N=1$. Halfway between, it contributes $0.9410/2=0.4705$ eV relative to the straight line of the full calculation. The curvature adds 0.3466 eV, for a total of 0.8171 eV. I measured the deviation from Hartree-Fock's own chord so that the integer error would not enter.

The values 0.9410 eV and 0.8171 eV hold for this basis only, because correlation converges slowly: a larger basis with $s$, $p$ and $d$ functions raises the error at $N=2$ to 1.14 eV. The deviation from the chord is far less sensitive; solving the radial equations on a grid gives 0.3467 eV. The finite basis is thus a third matter, and for one electron a small one. It puts the one-electron energy 0.015 eV above the hydrogenic value of −122.4512 eV.

**Q.** Now the dimer. There I have integer occupations and one determinant. Why should the fractional curve apply?

**A.** Because the occupation of each site can be fractional. In the symmetric determinant, the spin-up electrons fill the even and odd combinations of the site orbitals. Far apart, this is the same as one spin-up electron on each site. The spin-down electron occupies $(\chi_L+\chi_R)/\sqrt2$, half on each site. Each site then has the occupations $(1,\tfrac12)$ that define $E(\tfrac32)$.

The interaction between sites needs care. Each has net charge $3-\tfrac32=\tfrac32$ in units of $e$, so the classical repulsion is $\tfrac94C/R$. It contains the repulsion of the two halves of the spin-down electron, $\tfrac14C/R$. For that electron, $|\gamma_\downarrow(\mathbf r,\mathbf r')|^2$ with the points on different sites has weight $\tfrac14$, in two orderings. Exchange therefore contributes $-\tfrac12\cdot2\cdot\tfrac14C/R=-\tfrac14C/R$. The sum is $2C/R$.

The localized determinant has charges 1 and 2, and the same repulsion $2C/R$. Apart from polarization, which vanishes faster with distance, the difference is

$$E_{\rm sym}-E_{\rm loc}\to P=2E(\tfrac32)-E(1)-E(2)>0.$$

**Q.** Show me that with numbers.

**A.** Twice the deviation at $N=1.5$ gives $P=0.693$ eV, or 66.9 kJ/mol. At 800 pm, $2C/R=3.5999$ eV. From the separate ions I expect

$$E_{\rm sym}=2(-159.3168)+3.5999=-315.0337\ \text{eV}.$$

A calculation on the whole dimer, with the even and odd symmetry kept, gives −315.0337 eV. Without that constraint, and started from a localized density, it gives −315.7269 eV. The difference is 0.693 eV, as the fractional ion predicts.

**Q.** Would a one-electron dimer have revealed this?

**A.** No. With one electron the corresponding combination is $2E(\tfrac12)-E(0)-E(1)=0$, by the linear law we began with. For $\mathrm{Li_2^{5+}}$ at 800 pm, the shared and localized solutions had the same energy to the four decimals of an eV calculated. A one-electron test cannot show an error that needs a second electron to relax.

**Q.** Then what does the exact state do that Hartree-Fock cannot?

**A.** It superposes two arrangements, each with its own relaxed orbitals. Even two localized Hartree-Fock determinants suffice at large $R$. Their coupling vanishes, so their symmetric superposition has energy $E(1)+E(2)+2C/R$ and no penalty. A single symmetric determinant must use one compromise set of orbitals for both electron numbers. The penalty $P$ is the price of that compromise: $0.3165+0.3766$ eV in the frozen-orbital calculation.

**Q.** But if left and right are degenerate, a localized hole is a legitimate state. Why call it spurious?

**A.** At infinite separation it is legitimate, and its Hartree-Fock energy is the sum of the Hartree-Fock energies of the ions. What is wrong there is the preference: the shared state should cost nothing extra. At finite separation there is a second error. The exact levels are split by tunnelling, and the lower one has a density symmetric about the midpoint.

To compare densities, define the imbalance $m=2|\langle\sum_i z_i\rangle|/R$, with $z$ measured from the midpoint along the axis. It is 0 for a shared hole and about 1 for a localized one. At 160 pm, Hartree-Fock gives $m=0.952$ in this basis; a larger basis lowers it by about 0.02. Full configuration interaction gives $m=0.000$, although I started it from the localized orbitals and imposed no symmetry.

**Q.** Does Hartree-Fock localize the hole at every distance?

**A.** No. Tunnelling favours sharing, and the penalty opposes it. A two-state model shows the competition. Let the spin-down weights on the sites be $(1\pm m)/2$, and set $s=\sqrt{1-m^2}$. If tunnelling alone splits the levels into $\mp t$, it contributes $-t$ times twice the product of the two amplitudes, which is $-ts$.

For the penalty, use the parabola $D(\delta)\simeq4D(\tfrac12)\delta(1-\delta)$. The two sites have $\delta=(1+m)/2$ and $(1-m)/2$, and for both $\delta(1-\delta)=s^2/4$. Their deviations add up to $2D(\tfrac12)s^2=Ps^2$. Relative to the localized state without tunnelling,

$$E(s)=-ts+Ps^2,\qquad 0\le s\le1.$$

The derivative is zero at $s=t/(2P)$. If $t<2P$, this point is inside the interval and is the minimum, so the hole localizes at least partly. If $t\ge2P$, the minimum is at $s=1$, the symmetric state. Here $2P=1.386$ eV.

For $t$ I take half the gap between the two lowest levels of the full calculation. At 80 pm it is 8.49 eV (8.55 eV with two $p$ sets per nucleus), and Hartree-Fock keeps the symmetry. At 160 pm it is 0.378 eV, and the model gives

$$m=\sqrt{1-(0.378/1.386)^2}=0.96,$$

close to the Hartree-Fock value of 0.952. These dimer values depend on the basis. With nine $s$ functions, three $p$ sets and one $d$ set per nucleus, $t$ rises to 0.400 eV and Hartree-Fock gives 0.934, while the model still gives 0.96, so the agreement is to about 0.02. The energy gained by localizing is

$$(P-t)+\frac{t^2}{4P}=0.315+0.052=0.37\ \text{eV},$$

against 0.354 eV from the full Hartree-Fock calculations. In the larger basis the two numbers are 0.35 and 0.348 eV. The model neglects changes of orbital shape due to the neighbour, so I would not use it for the precise onset. In the Hartree-Fock scan, the solution was symmetric at 120 pm and had $m=0.771$ at 140 pm (0.739 in the larger basis).

**Q.** So I should replace my statement by this: one-electron exactness fixes the energy up to one electron, and the behaviour of a shared hole depends on the curve between the next integers.

**A.** Yes, and for Hartree-Fock between one and two electrons that curve is concave. The proof and the criterion above cover sites that hold between one and two electrons. For sites with more electrons the sign and size of $P$ have to be computed first. If a Hartree-Fock calculation localizes a hole on one of two such equivalent sites, compare $t$ with $2P$ before giving the result a physical meaning. When $t$ is well below $2P$, the method can produce the localization by itself.
